# Quadratic Inverse Permittivity from a Gaussian Spread of Ferroelectric Transition Temperatures: verification in Python

```python
"""
Result under test: regions with first-order Landau transitions at temperatures
Tc, Gaussian with mean MEAN_TC and standard deviation SPREAD, have a volume-
averaged permittivity eps(T) with one maximum eps_m at T_m, where
    1/eps = (1/eps_m) * [1 + (T-T_m)^2/(2 delta^2) + c3 (T-T_m)^3 + ...],
    1/delta^2 = (1 - Var(u)/SPREAD^2)/SPREAD^2,   T_m - MEAN_TC = mean(u).
Here u = T - Tc, and mean and variance use the weight
(Gaussian density) * (local permittivity) at T = T_m.
gap = Tc minus the Curie-Weiss temperature of a region; CURIE = Curie constant;
BACKGROUND = constant part of the relative permittivity.
Temperatures are in kelvin, permittivities are relative.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ndtri

MEAN_TC, SPREAD, GAP = 300.0, 20.0, 5.0
CURIE, BACKGROUND = 1.0e5, 10.0


def gauss(x):
    return np.exp(-0.5 * (x / SPREAD) ** 2) / (np.sqrt(2 * np.pi) * SPREAD)


def chi_above(u, gap):
    """Local susceptibility in the paraelectric phase, u > 0."""
    return CURIE / (u + gap)


def chi_below(u, gap):
    """Local susceptibility in the ferroelectric phase, u < 0."""
    w = 0.5 * np.sqrt(1 - 3 * u / gap)
    return 3 * CURIE / (16 * gap * w * (1 + w))


def average(temperature, gap):
    """Permittivity from the definition: quadrature over Tc."""
    def para(tc):
        return gauss(tc - MEAN_TC) * (
            BACKGROUND + chi_above(temperature - tc, gap))

    def ferro(tc):
        return gauss(tc - MEAN_TC) * (
            BACKGROUND + chi_below(temperature - tc, gap))

    low, high = MEAN_TC - 12 * SPREAD, MEAN_TC + 12 * SPREAD
    options = dict(epsabs=1e-9, epsrel=1e-11, limit=300)
    return (quad(para, low, temperature, **options)[0]
            + quad(ferro, temperature, high, **options)[0])


def moment(order, t, gap, center=0.0):
    """Integral of (u-center)^order * gauss(t-u) * local permittivity,
    with |u| = gap*(exp(y)-1) so that tiny gaps are resolved."""
    def integrand(y):
        m = gap * np.expm1(y)
        right = ((m - center) ** order * gauss(t - m)
                 * (BACKGROUND + chi_above(m, gap)))
        left = ((-m - center) ** order * gauss(t + m)
                * (BACKGROUND + chi_below(-m, gap)))
        return gap * np.exp(y) * (right + left)
    return quad(integrand, 0, np.log1p(15 * SPREAD / gap), limit=400,
                epsabs=1e-9 * SPREAD ** order, epsrel=1e-11)[0]


def predicted_maximum(gap):
    """Shift T_m-MEAN_TC, eps_m, delta, c3, c4 and variance from moments."""
    shift = brentq(lambda t: moment(1, t, gap) / moment(0, t, gap) - t,
                   -3 * SPREAD, 3 * SPREAD, xtol=1e-10)
    peak = moment(0, shift, gap)
    m2, m3, m4 = [moment(n, shift, gap, shift) / peak for n in (2, 3, 4)]
    s = SPREAD
    delta = s / np.sqrt(1 - m2 / s**2)
    c3 = -m3 / (6 * s**6)
    c4 = 1 / (4 * delta**4) - (m4 - 6 * m2 * s**2 + 3 * s**4) / (24 * s**8)
    return shift, peak, delta, c3, c4, m2


# Local response against numerical minimization of the Landau energy.
alpha, beta, gamma = 0.7, 1.3, 0.9
landau_gap = 3 * beta**2 / (16 * alpha * gamma)
for ratio in (-3.0, -0.5, -0.01, 0.01, 0.5, 3.0):
    u = ratio * landau_gap

    def energy(p):
        return (alpha * (u + landau_gap) * p**2 / 2
                - beta * p**4 / 4 + gamma * p**6 / 6)

    grid = np.linspace(0, 4, 4001)
    start = grid[np.argmin(energy(grid))]
    p0 = minimize_scalar(energy, bounds=(start - 1e-3, start + 1e-3),
                         method="bounded", options={"xatol": 1e-10}).x
    h = 1e-3
    stiffness = (energy(p0 + h) - 2 * energy(p0) + energy(p0 - h)) / h**2
    branch = chi_above if u > 0 else chi_below
    expected = branch(u, landau_gap) / (CURIE * alpha)
    assert abs(expected * stiffness - 1) < 1e-4

# Quadrature against an explicit mean over many separate regions.
count = 400000
region_tc = MEAN_TC + SPREAD * ndtri((np.arange(count) + 0.5) / count)
for temperature in (280.0, 305.0, 350.0):
    u = temperature - region_tc
    total = (chi_above(u[u > 0], GAP).sum()
             + chi_below(u[u <= 0], GAP).sum())
    direct = BACKGROUND + total / count
    assert abs(direct / average(temperature, GAP) - 1) < 1e-4

# Position, curvature and higher coefficients against finite differences.
# Seven-point stencils with a step of 1 K.
steps = np.arange(-3, 4)
first = np.array([-1, 9, -45, 0, 45, -9, 1]) / 60
second = np.array([2, -27, 270, -490, 270, -27, 2]) / 180
third = np.array([1, -8, 13, 0, -13, 8, -1]) / 8
fourth = np.array([-1, 12, -39, 56, -39, 12, -1]) / 6
for gap in (1.0, GAP, 20.0):
    shift, peak, delta, c3, c4, variance = predicted_maximum(gap)

    def slope(temperature):
        return first @ np.array([average(temperature + k, gap)
                                 for k in steps])

    t_max = brentq(slope, MEAN_TC - 2 * SPREAD, MEAN_TC + 2 * SPREAD,
                   xtol=1e-9)
    values = np.array([average(t_max + k, gap) for k in steps])
    scaled_inverse = values[3] / values
    assert abs(t_max - MEAN_TC - shift) < 1e-4
    assert shift > 0 and delta > SPREAD
    assert abs(values[3] / peak - 1) < 1e-8
    assert abs(second @ scaled_inverse * delta**2 - 1) < 1e-4
    assert abs(third @ scaled_inverse - 6 * c3) < 1e-3 / SPREAD**3
    assert abs(fourth @ scaled_inverse - 24 * c4) < 3e-3 / SPREAD**4
    if gap == GAP:
        measured_tm = t_max
        measured_delta = 1 / np.sqrt(second @ scaled_inverse)
        measured_curvature = second @ values

shift, peak, delta, c3, c4, variance = predicted_maximum(GAP)
t_m = MEAN_TC + shift


# Curvature from the slope of the local response; the jump at u=0 drops out.
def slope_weight(u, branch):
    h = 1e-4 * GAP
    derivative = (branch(u + h, GAP) - branch(u - h, GAP)) / (2 * h)
    return u * gauss(shift - u) * derivative / SPREAD**2


slope_curvature = (
    quad(slope_weight, -15 * SPREAD, 0, args=(chi_below,), limit=300)[0]
    + quad(slope_weight, 0, 15 * SPREAD, args=(chi_above,), limit=300)[0])
assert slope_curvature < 0
assert abs(slope_curvature / measured_curvature - 1) < 1e-4

# One maximum only over ten standard deviations.
curve = np.array([average(T, GAP) for T in
                  np.linspace(MEAN_TC - 5 * SPREAD, MEAN_TC + 5 * SPREAD, 81)])
signs = np.sign(np.diff(curve))
assert signs[0] > 0 and signs[-1] < 0
assert np.count_nonzero(np.diff(signs)) == 1

# Logarithmic divergence when the gap closes, at two temperatures.
for t in (0.0, 15.0):
    increment = moment(0, t, 1e-7) - moment(0, t, 1e-6)
    log_law = 1.25 * CURIE * gauss(t) * np.log(10)
    assert abs(increment / log_law - 1) < 2e-3
    if t == 0.0:
        shown_increment, shown_law = increment, log_law


# Bare Curie-Weiss response with |u| < cutoff removed: same kind of divergence.
def bare_average(cutoff):
    def integrand(y):
        m = np.exp(y)
        return CURIE * (gauss(-m) + gauss(m))
    return quad(integrand, np.log(cutoff), np.log(15 * SPREAD), limit=300)[0]


bare_increment = bare_average(1e-4) - bare_average(1e-3)
assert abs(bare_increment / (2 * CURIE * gauss(0) * np.log(10)) - 1) < 1e-5

# Return to the Curie-Weiss line far above the distribution.
far = 10 * SPREAD
far_inverse = 1 / (average(MEAN_TC + far, GAP) - BACKGROUND)
line = (far + GAP) / CURIE
far_formula = line * (1 - SPREAD**2 / (far + GAP) ** 2)
assert abs(far_inverse / far_formula - 1) < 3e-4
assert abs(far_inverse / line - 1) > 5e-3

# The diffuseness approaches the spread from above as the gap closes.
gaps = (5.0, 1.0, 0.1, 0.001)
ratios = [predicted_maximum(g)[2] / SPREAD for g in gaps]
assert all(x > y > 1 for x, y in zip(ratios, ratios[1:]))

print(f"mean transition temperature: {MEAN_TC:.1f} K")
print(f"spread s: {SPREAD:.1f} K")
print(f"gap a: {GAP:.1f} K")
print(f"Curie constant: {CURIE:.0f} K")
print(f"background permittivity: {BACKGROUND:.1f}")
print(f"local permittivity just above Tc: {BACKGROUND + CURIE / GAP:.1f}")
print(f"local permittivity just below Tc: "
      f"{BACKGROUND + chi_below(0.0, GAP):.1f}")
print(f"T_m from moments: {t_m:.4f} K")
print(f"T_m from direct curve: {measured_tm:.4f} K")
print(f"shift T_m - mean: {shift:.4f} K")
print(f"maximum permittivity: {peak:.3f}")
print(f"inverse permittivity at maximum: {1 / peak:.6e}")
print(f"weighted variance of u: {variance:.3f} K^2")
print(f"delta from moments: {delta:.4f} K")
print(f"delta from finite differences: {measured_delta:.4f} K")
print(f"second derivative of permittivity: {measured_curvature:.5f} K^-2")
print(f"same from slope of local response: {slope_curvature:.5f} K^-2")
print(f"quadratic coefficient of 1/eps: {1 / (2 * peak * delta**2):.5e} K^-2")
print(f"c3: {c3:.4e} K^-3;  c3*delta^3: {c3 * delta**3:.5f}")
print(f"c4: {c4:.4e} K^-4;  c4*delta^4: {c4 * delta**4:.5f}")
print("offset/delta, T (K), 1/eps full, 1/eps quadratic, quad/full-1 (%)")
for fraction in (-1.0, -0.5, -0.25, 0.25, 0.5, 1.0):
    T = t_m + fraction * delta
    full = 1 / average(T, GAP)
    quadratic = (1 + fraction**2 / 2) / peak
    print(f"{fraction:+.2f}  {T:.2f}  {full:.5e}  {quadratic:.5e}  "
          f"{100 * (quadratic / full - 1):+.3f}")
for g, ratio in zip(gaps, ratios):
    print(f"gap {g:g} K: delta/s = {ratio:.4f}")
print(f"gain per decade of gap at mean Tc, computed: {shown_increment:.2f}")
print(f"gain per decade of gap at mean Tc, log law: {shown_law:.2f}")
print(f"bare response, gain per decade of cutoff: {bare_increment:.2f}")
print(f"far temperature: {MEAN_TC + far:.1f} K")
print(f"far inverse susceptibility, full: {far_inverse:.6e}")
print(f"far inverse susceptibility, corrected line: {far_formula:.6e}")
print(f"far inverse susceptibility, Curie-Weiss line: {line:.6e}")
print("every check passed")
```

Output:

```
mean transition temperature: 300.0 K
spread s: 20.0 K
gap a: 5.0 K
Curie constant: 100000 K
background permittivity: 10.0
local permittivity just above Tc: 20010.0
local permittivity just below Tc: 5010.0
T_m from moments: 310.7591 K
T_m from direct curve: 310.7591 K
shift T_m - mean: 10.7591 K
maximum permittivity: 4411.529
inverse permittivity at maximum: 2.266788e-04
weighted variance of u: 168.283 K^2
delta from moments: 26.2773 K
delta from finite differences: 26.2773 K
second derivative of permittivity: -6.38892 K^-2
same from slope of local response: -6.38892 K^-2
quadratic coefficient of 1/eps: 1.64142e-07 K^-2
c3: -4.2958e-06 K^-3;  c3*delta^3: -0.07795
c4: 1.8080e-07 K^-4;  c4*delta^4: 0.08620
offset/delta, T (K), 1/eps full, 1/eps quadratic, quad/full-1 (%)
-1.00  284.48  3.87629e-04  3.40018e-04  -12.283
-0.50  297.62  2.58734e-04  2.55014e-04  -1.438
-0.25  304.19  2.34124e-04  2.33762e-04  -0.154
+0.25  317.33  2.33555e-04  2.33762e-04  +0.089
+0.50  323.90  2.53769e-04  2.55014e-04  +0.491
+1.00  337.04  3.33616e-04  3.40018e-04  +1.919
gap 5 K: delta/s = 1.3139
gap 1 K: delta/s = 1.1852
gap 0.1 K: delta/s = 1.1075
gap 0.001 K: delta/s = 1.0553
gain per decade of gap at mean Tc, computed: 5741.06
gain per decade of gap at mean Tc, log law: 5741.24
bare response, gain per decade of cutoff: 9185.99
far temperature: 500.0 K
far inverse susceptibility, full: 2.030097e-03
far inverse susceptibility, corrected line: 2.030488e-03
far inverse susceptibility, Curie-Weiss line: 2.050000e-03
every check passed
```
